# Radical diffusion in random pore lattices near the percolation threshold: test program

```python
"""
Result under test: a radical walking on randomly opened simple-cubic pore sites
has zero long-range diffusivity below an open fraction p_c near 0.312, and a
positive one above it, although the porosity p is nonzero on both sides.

Symbols: p open-site fraction; a lattice spacing; t number of attempted hops;
MSD mean-square displacement in a^2; D diffusivity averaged over open sites;
D0 diffusivity of the fully open lattice, for which MSD = t;
S long-time limit of the MSD when all clusters are finite;
f fraction of open sites in wrapping clusters; D_inf = D/f.
A blocked hop leaves the walker in place. Samples are periodic unless stated.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants, ndimage, sparse
from scipy.sparse.csgraph import breadth_first_order, connected_components

rng = np.random.default_rng(20731)


def conjugate_gradient(matrix, rhs, tolerance=1e-9):
    """Solve a symmetric non-negative system whose rhs lies in its range."""
    x = np.zeros_like(rhs)
    residual = rhs.copy()
    direction = residual.copy()
    square = residual @ residual
    target = tolerance**2 * square
    for _ in range(20000):
        if square <= target:
            return x
        image = matrix @ direction
        step = square / (direction @ image)
        x += step * direction
        residual -= step * image
        new_square = residual @ residual
        direction = residual + (new_square / square) * direction
        square = new_square
    raise RuntimeError("conjugate gradient did not converge")


def build_network(size, p):
    """Open sites, bonds between open neighbours, and the graph Laplacian."""
    is_open = rng.random((size, size, size)) < p
    count = int(is_open.sum())
    site_id = np.full(is_open.shape, -1, dtype=np.int64)
    site_id[is_open] = np.arange(count)
    tails, heads, axes = [], [], []
    for axis in range(3):
        following = np.roll(site_id, -1, axis)
        both = is_open & (following >= 0)
        tails.append(site_id[both])
        heads.append(following[both])
        axes.append(np.full(int(both.sum()), axis))
    tail, head, axis = map(np.concatenate, (tails, heads, axes))
    bonds = len(tail)
    rows = np.concatenate([np.arange(bonds), np.arange(bonds)])
    values = np.concatenate([-np.ones(bonds), np.ones(bonds)])
    difference = sparse.csr_matrix(
        (values, (rows, np.concatenate([tail, head]))), shape=(bonds, count))
    return SimpleNamespace(
        size=size, count=count, coords=np.argwhere(is_open), tail=tail,
        head=head, axis=axis, difference=difference,
        laplacian=(difference.T @ difference).tocsr())


def analyse_clusters(net):
    """Unwrap clusters; find wrapping ones, centred coordinates and limit S."""
    n = net.count
    graph = sparse.csr_matrix(
        (np.ones(len(net.tail)), (net.tail, net.head)), shape=(n, n))
    clusters, label = connected_components(graph, directed=False)
    representative = np.unique(label, return_index=True)[1]
    # An added root joins one site of each cluster, so one search covers all.
    start = np.concatenate([net.tail, np.full(clusters, n)])
    end = np.concatenate([net.head, representative])
    rooted = sparse.csr_matrix(
        (np.ones(len(start)), (start, end)), shape=(n + 1, n + 1))
    parent = breadth_first_order(rooted, n, directed=False)[1].astype(np.int64)
    parent[n] = n
    offset = np.zeros((n + 1, 3), dtype=np.int64)
    child = np.flatnonzero(parent[:n] != n)
    jump = net.coords[child] - net.coords[parent[child]]
    offset[child] = (jump + 1) % net.size - 1
    while np.any(parent != n):
        offset = offset + offset[parent]
        parent = parent[parent]
    unwrapped = offset[:n]
    closing = unwrapped[net.head] - unwrapped[net.tail]
    closing[np.arange(len(net.axis)), net.axis] -= 1
    wraps = np.zeros(clusters, dtype=bool)
    wraps[label[net.tail[np.any(closing != 0, axis=1)]]] = True
    members = np.bincount(label)
    centred = np.empty((n, 3))
    for k in range(3):
        mean = np.bincount(label, weights=unwrapped[:, k]) / members
        centred[:, k] = unwrapped[:, k] - mean[label]
    return SimpleNamespace(in_wrapping=wraps[label], centred=centred,
                           limit=2 * np.sum(centred**2) / n)


def cell_diffusivity(net):
    """D/D0 of the periodic sample from the minimum-energy corrector."""
    energy = 0.0
    for k in range(3):
        drive = (net.axis == k).astype(float)
        corrector = conjugate_gradient(
            net.laplacian, -(net.difference.T @ drive))
        flow = drive + net.difference @ corrector
        energy += flow @ flow
    return energy / (3 * net.count)


def random_walk(net, walkers, record_times):
    """Squared displacement of every walker at the recorded times."""
    target = np.repeat(np.arange(net.count), 6).reshape(-1, 6)
    target[net.tail, 2 * net.axis] = net.head
    target[net.head, 2 * net.axis + 1] = net.tail
    # Three displacements share one integer, 20 bits each, offset by 2**19.
    gain = np.zeros((net.count, 6), dtype=np.int64)
    unit = np.int64(1) << (20 * net.axis)
    gain[net.tail, 2 * net.axis] = unit
    gain[net.head, 2 * net.axis + 1] = -unit
    target, gain = target.ravel(), gain.ravel()
    position = rng.integers(net.count, size=walkers)
    origin = 2**19
    code = np.full(walkers, origin * (1 + 2**20 + 2**40), dtype=np.int64)
    records = {}
    block = 64
    for time in range(max(record_times)):
        if time % block == 0:
            choices = rng.integers(0, 6, size=(block, walkers))
        entry = 6 * position + choices[time % block]
        code += gain[entry]
        position = target[entry]
        if time + 1 in record_times:
            parts = [((code >> (20 * k)) & (2**20 - 1)) - origin
                     for k in range(3)]
            records[time + 1] = sum(part.astype(float)**2 for part in parts)
    return records


def propagated_msd(net, centred, even_time):
    """MSD without sampling, valid when no cluster wraps."""
    hop_matrix = (sparse.identity(net.count) - net.laplacian / 6).tocsr()
    state = centred.copy()
    for _ in range(even_time // 2):
        state = hop_matrix @ state
    return 2 * (np.sum(centred**2) - np.sum(state**2)) / net.count


def spanning_threshold(size):
    """Smallest p at which one random field connects its two end faces."""
    field = rng.random((size, size, size))
    low, high = 0.1, 0.6
    for _ in range(11):
        middle = (low + high) / 2
        label, clusters = ndimage.label(field < middle)
        touches = np.zeros(clusters + 1, dtype=bool)
        touches[label[0]] = True
        touches[0] = False
        if touches[label[-1]].any():
            high = middle
        else:
            low = middle
    return (low + high) / 2


# Threshold from connectivity alone, without any walker.
print("Spanning thresholds (free faces, sizes in sites)")
means, deviations, errors, below, above = [], [], [], [], []
for size, samples in ((12, 600), (24, 300), (48, 120)):
    found = np.array([spanning_threshold(size) for _ in range(samples)])
    means.append(found.mean())
    deviations.append(found.std(ddof=1))
    errors.append(deviations[-1] / np.sqrt(samples))
    below.append(np.mean(found < 0.28))
    above.append(np.mean(found < 0.35))
    print(f" size {size}, {samples} samples: mean {means[-1]:.4f},"
          f" st.dev. {deviations[-1]:.4f}")
    print(f"  spanning fraction at p=0.28: {below[-1]:.3f},"
          f" at p=0.35: {above[-1]:.3f}")
slope, threshold = np.polyfit(deviations, means, 1, w=1 / np.array(errors))
print(f" extrapolated threshold p_c = {threshold:.4f}")
assert abs(threshold - 0.312) < 0.005      # sampling and finite-size error
assert below[0] > below[-1] and below[-1] < 0.03
assert above[0] < above[-1] and above[-1] > 0.97

# Positive diffusivity must occur exactly in samples with a wrapping cluster.
outcomes = []
for p in np.linspace(0.24, 0.40, 40):
    small = build_network(10, p)
    wrapped = bool(analyse_clusters(small).in_wrapping.any())
    assert (cell_diffusivity(small) > 1e-6) == wrapped
    outcomes.append(wrapped)
assert 0 < sum(outcomes) < len(outcomes)
print(f"Small samples: {sum(outcomes)} of {len(outcomes)} wrap;"
      " D>0 in exactly these")

# Random walks, compared with propagation or with the corrector problem.
side, walkers, final = 48, 10000, 4096
times = (256, 1024, final // 2, final)
print(f"Walks: {side}^3 sites, {walkers} walkers, {final} steps")
exponent, results = {}, {}
for p in (0.20, 0.25, 0.312, 0.40, 0.60):
    net = build_network(side, p)
    info = analyse_clusters(net)
    squares = random_walk(net, walkers, times)
    msd = {t: squares[t].mean() for t in times}
    exponent[p] = np.log(msd[final] / msd[256]) / np.log(final / 256)
    change = (squares[final] - squares[final // 2]) / (final // 2)
    late, late_error = change.mean(), change.std() / np.sqrt(walkers)
    print(f" p={p:.3f}: MSD/a^2 at t=256, 1024, 4096:"
          f" {msd[256]:.2f}, {msd[1024]:.2f}, {msd[final]:.2f}")
    print(f"  late slope D/D0 = {late:.5f} +- {late_error:.5f}")
    fraction = info.in_wrapping.mean()
    if p < 0.3:
        assert fraction == 0
        cell = cell_diffusivity(net)
        assert cell < 1e-8
        expected = propagated_msd(net, info.centred, final)
        msd_error = squares[final].std() / np.sqrt(walkers)
        assert abs(msd[final] - expected) < 5 * msd_error
        assert expected <= info.limit * (1 + 1e-10)
        if p == 0.20:
            assert abs(msd[final] - info.limit) < 5 * msd_error
        print(f"  propagated MSD {expected:.2f}, limit S {info.limit:.2f} a^2")
        print(f"  bound on MSD/t at t=4096: {info.limit / final:.5f}")
    elif p > 0.35:
        cell = cell_diffusivity(net)
        assert late_error < 0.1 * cell
        assert abs(late - cell) < 5 * late_error
        print(f"  corrector D/D0 = {cell:.4f}, wrapping fraction f"
              f" = {fraction:.4f}")
    else:
        cell = None
    results[p] = SimpleNamespace(net=net, info=info, cell=cell, f=fraction)
print(f" MSD exponent, t=256 to 4096: {exponent[0.312]:.3f} at p=0.312,"
      f" {exponent[0.60]:.3f} at p=0.60")
assert exponent[0.312] < 0.7 and exponent[0.60] > 0.9

# Rough parameters: porous low-k film in an oxygen-plasma resist strip.
spacing_nm, film_nm, temperature, pressure_torr = 2.0, 100.0, 300.0, 1.0
process_s, loss_probability, adsorption_ev = 30.0, 1e-3, 0.20
solid_cm2_s, strip_temperature, collision_nm = 1e-14, 520.0, 0.35
mass = 16 * constants.atomic_mass
thermal = constants.k * temperature
speed = np.sqrt(8 * thermal / (np.pi * mass))
spacing = spacing_nm * 1e-9
open_diffusivity = spacing * speed / 3
hop_time = spacing**2 / (6 * open_diffusivity)
print(f"Example: a={spacing_nm:g} nm, film {film_nm:g} nm,"
      f" T={temperature:g} K, {pressure_torr:g} Torr, {process_s:g} s")
print(f" O-atom mean speed {speed:.1f} m/s, hop time {hop_time*1e12:.3f} ps")
print(f" D0 = {open_diffusivity*1e4:.3e} cm2/s")
reach = spacing_nm * np.sqrt(results[0.25].info.limit)
print(f" p=0.25: D = 0, limiting rms displacement {reach:.2f} nm")
open_case = results[0.40]
ratio_inf = open_case.cell / open_case.f
diffusivity_inf = ratio_inf * open_diffusivity
print(f" p=0.40: D = {open_case.cell*open_diffusivity*1e4:.3e} cm2/s,"
      f" D_inf = {diffusivity_inf*1e4:.3e} cm2/s")
crossing = (film_nm * 1e-9)**2 / (2 * diffusivity_inf)
print(f" p=0.40: loss-free crossing time h^2/(2 D_inf) {crossing*1e9:.1f} ns")

# Mean flight between wall hits in a cubic pore: sampled chords against 4V/S.
samples = 200000
sine_squared = rng.random(samples)
azimuth = 2 * np.pi * rng.random(samples)
cosines = np.stack([np.sqrt(sine_squared) * np.cos(azimuth),
                    np.sqrt(sine_squared) * np.sin(azimuth)])
entry = rng.random((2, samples))
sideways = np.where(cosines > 0, 1 - entry, entry) / np.abs(cosines)
chord = np.minimum(sideways.min(axis=0), 1 / np.sqrt(1 - sine_squared))
mean_chord = 4 / 6
assert abs(chord.mean() - mean_chord) < 0.01
flight_time = mean_chord * spacing / speed
loss_rate = loss_probability / flight_time
loss_per_hop = loss_rate * hop_time
depth_nm = np.sqrt(diffusivity_inf / loss_rate) * 1e9

# The penetration formula against the steady lossy problem on actual pores.
net = open_case.net
layer = net.coords[:, 0]
fixed = np.flatnonzero(layer == 0)
free = np.flatnonzero(layer != 0)
rows = net.laplacian[free]
matrix = (rows[:, free] / 6 + loss_per_hop * sparse.identity(len(free))).tocsr()
density = np.ones(net.count)
density[free] = conjugate_gradient(matrix, -(rows[:, fixed] @ np.ones(len(fixed))) / 6)
distance = np.minimum(layer, side - layer)
depths = np.arange(3, 14)
profile = [density[(distance == z) & open_case.info.in_wrapping].mean()
           for z in depths]
fitted_nm = -spacing_nm / np.polyfit(depths, np.log(profile), 1)[0]
assert abs(fitted_nm / depth_nm - 1) < 0.20   # few-layer depth, one sample

print("Neglected effects (assumed rough inputs)")
print(f" wall loss probability {loss_probability:g}, all six pore faces as wall: loss rate"
      f" {loss_rate:.3e} 1/s")
print(f"  penetration at p=0.40: formula {depth_nm:.2f} nm,"
      f" lattice {fitted_nm:.2f} nm")
print(f"  surviving fraction at film bottom, low estimate from formula:"
      f" {1/np.cosh(film_nm/depth_nm):.1e}")
residence = 1e-13 * np.exp(adsorption_ev * constants.e / thermal)
print(f" adsorption {adsorption_ev:g} eV, 1e-13 s prefactor: slowdown factor if all six faces are wall"
      f" {1 + residence/flight_time:.0f}")
free_path = thermal / (np.sqrt(2) * np.pi * (collision_nm * 1e-9)**2
                       * pressure_torr * constants.torr)
print(f" gas mean free path {free_path*1e6:.1f} um ="
      f" {free_path/spacing:.1e} pore widths")
print(f" D0 factor from 300 K to {strip_temperature:g} K:"
      f" {np.sqrt(strip_temperature/temperature):.3f}")
wall_time = (spacing_nm * 1e-7)**2 / (2 * solid_cm2_s)
solid_reach = np.sqrt(2 * solid_cm2_s * process_s) * 1e7
print(f" solid diffusivity {solid_cm2_s:g} cm2/s: one 2 nm wall in"
      f" {wall_time:.1f} s, {solid_reach:.1f} nm in {process_s:g} s")

# Pores below threshold that are still connected to the exposed surface.
width, thickness, repeats = 256, 24, 8
connected = np.zeros(thickness)
for _ in range(repeats):
    label, clusters = ndimage.label(rng.random((thickness, width, width)) < 0.25)
    touches = np.zeros(clusters + 1, dtype=bool)
    touches[label[0]] = True
    touches[0] = False
    connected += touches[label].mean(axis=(1, 2)) / repeats
fit_layers = np.arange(4, 12)
decay, constant = np.polyfit(fit_layers, np.log(connected[fit_layers]), 1)
predicted = np.exp(constant + decay * 15)
assert 0.5 < connected[15] / predicted < 2    # few deep clusters are sampled
last_layer = round(film_nm / spacing_nm) - 1
bottom = np.exp(constant + decay * last_layer) * (1e6 / spacing_nm)**2
print(f" p=0.25 surface-connected pores: decay length"
      f" {-spacing_nm/decay:.2f} nm")
print(f"  site fraction in layer 5: {connected[5]:.2e},"
      f" in layer 15: {connected[15]:.2e}")
print(f"  extrapolated connected bottom sites: about {bottom:.0e} per mm2")

print("every check passed")
```

Running it gives:

```
Spanning thresholds (free faces, sizes in sites)
 size 12, 600 samples: mean 0.3314, st.dev. 0.0325
  spanning fraction at p=0.28: 0.055, at p=0.35: 0.720
 size 24, 300 samples: mean 0.3194, st.dev. 0.0160
  spanning fraction at p=0.28: 0.013, at p=0.35: 0.977
 size 48, 120 samples: mean 0.3142, st.dev. 0.0074
  spanning fraction at p=0.28: 0.000, at p=0.35: 1.000
 extrapolated threshold p_c = 0.3090
Small samples: 21 of 40 wrap; D>0 in exactly these
Walks: 48^3 sites, 10000 walkers, 4096 steps
 p=0.200: MSD/a^2 at t=256, 1024, 4096: 2.46, 2.61, 2.76
  late slope D/D0 = 0.00005 +- 0.00003
  propagated MSD 2.72, limit S 2.72 a^2
  bound on MSD/t at t=4096: 0.00066
 p=0.250: MSD/a^2 at t=256, 1024, 4096: 4.70, 6.31, 7.05
  late slope D/D0 = 0.00019 +- 0.00007
  propagated MSD 7.21, limit S 7.44 a^2
  bound on MSD/t at t=4096: 0.00182
 p=0.312: MSD/a^2 at t=256, 1024, 4096: 11.17, 22.47, 45.49
  late slope D/D0 = 0.00656 +- 0.00031
 p=0.400: MSD/a^2 at t=256, 1024, 4096: 29.12, 87.89, 300.88
  late slope D/D0 = 0.06884 +- 0.00123
  corrector D/D0 = 0.0671, wrapping fraction f = 0.9061
 p=0.600: MSD/a^2 at t=256, 1024, 4096: 97.17, 382.66, 1523.02
  late slope D/D0 = 0.37225 +- 0.00534
  corrector D/D0 = 0.3697, wrapping fraction f = 0.9950
 MSD exponent, t=256 to 4096: 0.507 at p=0.312, 0.993 at p=0.60
Example: a=2 nm, film 100 nm, T=300 K, 1 Torr, 30 s
 O-atom mean speed 630.1 m/s, hop time 1.587 ps
 D0 = 4.200e-03 cm2/s
 p=0.25: D = 0, limiting rms displacement 5.45 nm
 p=0.40: D = 2.817e-04 cm2/s, D_inf = 3.109e-04 cm2/s
 p=0.40: loss-free crossing time h^2/(2 D_inf) 160.8 ns
Neglected effects (assumed rough inputs)
 wall loss probability 0.001, all six pore faces as wall: loss rate 4.726e+08 1/s
  penetration at p=0.40: formula 8.11 nm, lattice 8.86 nm
  surviving fraction at film bottom, low estimate from formula: 8.8e-06
 adsorption 0.2 eV, 1e-13 s prefactor: slowdown factor if all six faces are wall 109
 gas mean free path 57.1 um = 2.9e+04 pore widths
 D0 factor from 300 K to 520 K: 1.317
 solid diffusivity 1e-14 cm2/s: one 2 nm wall in 2.0 s, 7.7 nm in 30 s
 p=0.25 surface-connected pores: decay length 3.98 nm
  site fraction in layer 5: 1.77e-02, in layer 15: 1.05e-04
  extrapolated connected bottom sites: about 1e+00 per mm2
every check passed
```
